# Fröhlich mobility: self-energy lifetime, momentum relaxation and the full Boltzmann solution

**Question.** Three different mobilities can be computed from the same first-principles electron–phonon matrix elements. One uses the lifetime from the electron self-energy, one inserts a factor such as $1-\cos\theta$ in the scattering rate, and one iterates the Boltzmann equation to convergence. For an electron scattered by polar optical phonons, why is the first too small, what does the cosine factor repair, and what does the iteration add?

## The mechanism

An electron's contribution to the mobility is set by how far it travels along its initial direction before that direction is forgotten. The self-energy lifetime is the mean time to the next collision. Using it as the relaxation time, the self-energy relaxation time approximation (SERTA), counts the first free flight and discards all later ones. That is justified if a collision randomizes the direction. Polar coupling is strongest at small momentum transfer, so the electron leaves a collision with a forward bias, and the later flights add to the displacement.

The cosine factor, the momentum-relaxation time approximation (MRTA), restores this directional memory. It also assumes something about the later flights: that the mean displacement still to come is the same at the new energy as at the old one. Unless the phonon energy is small compared with $kT$, a collision changes the energy by a large step and this assumption fails. In the model below the result is not a partial correction that stops short of the answer: it overshoots. Iteration follows the actual sequence of energies, and its result lies between the two approximations.

## The model and its rates

I use Hartree atomic units, so $\omega$ is also the phonon energy. The band is $\varepsilon=k^2/2m$, the electrons are nondegenerate, the phonons stay in equilibrium and have one energy $\omega$, and the field is weak. Scattering is treated at leading order by the golden rule.

The coupling follows from electrostatics. Let $\kappa=1/\epsilon_\infty-1/\epsilon_0$. The lattice polarization changes the interaction of two static unit charges from $1/(\epsilon_\infty r)$ to $1/(\epsilon_0 r)$, that is, by $-\kappa/r$, whose Fourier transform is $-4\pi\kappa/q^2$. Exchange of a phonon between static charges gives $-2|g_q|^2/\omega$. Equating the two,

$$|g_q|^2=\frac{2\pi\omega\kappa}{q^2}.$$

Absorption carries the factor $n_+=N$ and emission $n_-=N+1$, with $N=1/(e^{\omega/kT}-1)$. With $c=\cos\theta$ between $\mathbf k$ and $\mathbf k'$, the rate of leaving $\mathbf k$ through one channel is

$$\Gamma_\pm=2\pi n_\pm\int\frac{d^3k'}{(2\pi)^3}\,\frac{2\pi\omega\kappa}{q^2}\,\delta(\varepsilon'-\varepsilon\mp\omega).$$

Now $d^3k'=2\pi k'^2dk'\,dc$ and $k'^2dk'=mk'\,d\varepsilon'$. The three factors $2\pi$ cancel $(2\pi)^3$. With $q^2=k^2+k'^2-2kk'c=2kk'(a-c)$,

$$\Gamma_\pm=\omega\kappa n_\pm mk'\int_{-1}^{1}\frac{dc}{2kk'(a-c)}=\frac{\omega\kappa m n_\pm}{2k}L,$$

$$a=\frac{k^2+k'^2}{2kk'},\qquad L=\ln\frac{a+1}{a-1}.$$

The total $\Gamma=\Gamma_++\Gamma_-$ is the inverse self-energy lifetime at this order; emission is absent for $\varepsilon<\omega$.

The mean cosine after a collision uses $c/(a-c)=a/(a-c)-1$:

$$\bar c=\frac{\int c\,dc/(a-c)}{\int dc/(a-c)}=\frac{aL-2}{L}=a-\frac2L.$$

Pairing $c$ with $-c$ turns the numerator into $\int_0^1 2c^2dc/(a^2-c^2)$, which is positive because $a>1$. Every channel therefore has $0<\bar c<1$.

## The Boltzmann equation as a sum over flights

Let $\mathbf X$ be the force and $W(\mathbf k\to\mathbf k')$ the transition rate. Write the distribution as $f=f_0[1+\mathbf X\cdot\mathbf F(\mathbf k)/kT]$, with $f_0\propto e^{-\varepsilon/kT}$. To first order in the force, the steady state requires

$$\mathbf X\cdot\frac{\partial f_0}{\partial\mathbf k}=\sum_{\mathbf k'}\left[W(\mathbf k'\to\mathbf k)f(\mathbf k')-W(\mathbf k\to\mathbf k')f(\mathbf k)\right].$$

The left side is $-f_0\,\mathbf X\cdot\mathbf v/kT$. On the right, detailed balance, $f_0(\mathbf k')W(\mathbf k'\to\mathbf k)=f_0(\mathbf k)W(\mathbf k\to\mathbf k')$, cancels the equilibrium terms and leaves $(f_0/kT)\sum W\,\mathbf X\cdot(\mathbf F'-\mathbf F)$. Since the direction of $\mathbf X$ is arbitrary,

$$\mathbf v=\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')(\mathbf F-\mathbf F').$$

By isotropy $\mathbf F=F(\varepsilon)\hat{\mathbf k}$. Averaging $\hat{\mathbf k}'$ over azimuth gives $c\,\hat{\mathbf k}$, hence

$$v=\Gamma F-\sum_\pm A_\pm F(\varepsilon\pm\omega)\equiv HF,\qquad A_\pm=\bar c_\pm\Gamma_\pm.$$

The energies separate into ladders $\varepsilon_0+n\omega$, with $0<\varepsilon_0<\omega$, and each ladder is a tridiagonal linear system. The drift velocity is $\langle\mathbf v(\mathbf F\cdot\mathbf X)\rangle/kT$. The angular average supplies $1/3$, so for unit charge

$$\mu=\frac{\langle vF\rangle}{3kT},$$

where the brackets are a thermal average.

SERTA drops the scattering-in term and gives $F=v/\Gamma$. Repeated substitution restores it. With $A$ the matrix of the $A_\pm$,

$$F=\Gamma^{-1}v+\Gamma^{-1}A\,\Gamma^{-1}v+(\Gamma^{-1}A)^2\Gamma^{-1}v+\cdots.$$

The ladder may be ended at an energy of negligible thermal weight by removing transitions across the end in both directions. Each row of $\Gamma^{-1}A$ then sums to a collision-averaged cosine below one, so the series converges.

Its terms have a direct meaning. A flight at speed $v$ has mean duration $1/\Gamma$ and mean length $v/\Gamma$. Each factor $\Gamma^{-1}A$ chooses a collision with its probability and multiplies by its mean cosine. Term $n$ is therefore the mean displacement, along the original direction, during the flight after $n$ collisions. $F$ is the total, the mean free displacement. All terms are positive here, which proves $\mu_{\rm SERTA}<\mu$.

The sign comes from the angular law. If the squared matrix element does not depend on $q$, then $\bar c=0$ and SERTA solves the equation. If it grows as $q^2$, the angular weight is $k^2+k'^2-2kk'c$ and

$$\bar c=-\frac{2kk'}{3(k^2+k'^2)}<0.$$

The second flight then subtracts. With this coupling at 300 K and the band and phonon energy used below, SERTA is 1.16 times the full mobility. Underestimation is a property of forward-biased scattering, not of every lifetime approximation.

## Why the cosine factor overshoots

MRTA can be defined in two ways:

$$F_{\cos}=\frac{v}{\Gamma-\sum_\pm A_\pm},\qquad F_{v}=\frac{v}{\Gamma-\sum_\pm A_\pm v_\pm/v}.$$

Here $v_\pm$ is the speed after the collision. The first has the weight $1-\cos\theta$ and follows from the Boltzmann equation if $F'=F$. The second has the weight $1-\mathbf v\cdot\mathbf v'/v^2$ and follows if $F'/v'=F/v$. Both can be written $F=v/d$, with $d=(Hh)/h$, by choosing $h=1$ or $h=v$.

To compare them with the full solution, let $i,j$ label rungs and let $p_i\propto k_ie^{-\varepsilon_i/kT}$ be the thermal weight. The matrix $S_{ij}=p_iA_{ij}$ is symmetric. Going up contributes $k_i e^{-\varepsilon_i/kT}N k_j$ and going down $k_je^{-(\varepsilon_i+\omega)/kT}(N+1)k_i$, times the same angular integral; these agree because $N+1=Ne^{\omega/kT}$. Define $\langle G,K\rangle=\sum_ip_iG_iK_i$, with integration over $\varepsilon_0$ understood. For any positive $h$,

$$\langle G,HG\rangle-\langle G,dG\rangle=\sum_{ij}S_{ij}\left[G_i^2\frac{h_j}{h_i}-G_iG_j\right].$$

Averaging this expression with the one in which $i$ and $j$ are exchanged completes a square:

$$\langle G,HG\rangle-\langle G,dG\rangle=\frac12\sum_{ij}S_{ij}h_ih_j\left(\frac{G_i}{h_i}-\frac{G_j}{h_j}\right)^2\ge0.$$

Take $G=F$, the full solution. Since $HF=v$, this says $\langle F,dF\rangle\le\langle v,F\rangle$. If $d>0$, the Cauchy–Schwarz inequality gives

$$\langle v,F\rangle^2\le\langle v,v/d\rangle\langle F,dF\rangle\le\langle v,v/d\rangle\langle v,F\rangle.$$

Dividing by the positive number $\langle v,F\rangle$ leaves $\langle v,F\rangle\le\langle v,v/d\rangle$, that is, $\mu\le\mu_{\rm MRTA}$. Equality would require $F/h$ to be the same on all rungs of each ladder, which the numbers below exclude.

It remains to show $d>0$. For $h=1$ this is immediate, since $\bar c<1$. For $h=v$, each channel contributes $\Gamma_\pm$ times

$$1-\frac{k'}{k}\bar c=\frac{k^2-k'^2}{2k^2}+\frac{2k'}{kL}.$$

Both terms are positive for emission. For absorption, set $k_0=\sqrt{2m\omega}$ and $k=k_0\sinh u$, so that $k'=k_0\cosh u$. Then $L=2\ln[(k'+k)/(k'-k)]=4u$, and the expression becomes

$$\frac{1}{2\sinh^2u}\left(\frac{\sinh u\cosh u}{u}-1\right)>0,$$

because $\sinh u>u$ and $\cosh u>1$. Thus, in this model,

$$\mu_{\rm SERTA}<\mu<\mu_{\rm MRTA}$$

for both weights. The argument uses a positive scattering-in kernel and detailed balance; it does not cover a band structure or coupling that makes some of the kernel negative.

## Cold and hot limits

When $kT\ll\omega$, a thermal electron waits a long time to absorb a phonon and then promptly emits one. Let 0 and 1 denote the two lowest rungs. Their mean cosine is the same in both directions, because $a$ is symmetric in $k$ and $k'$. On the upper rung $F_1=v_1/\Gamma_1+\bar cF_0$, where the first term is negligible because $F_0$ grows as $1/N$. Inserting this in $v_0=\Gamma_0F_0-\bar c\,\Gamma_0F_1$ gives

$$F_0=\frac{v_0}{\Gamma_0(1-\bar c^{\,2})}.$$

Direction survives the pair of collisions with weight $\bar c^{\,2}$, so the denominator contains $1-\bar c^{\,2}$, where the cosine MRTA has $1-\bar c$. For small $k$, expanding $1/(a-c)$ gives $\bar c\simeq1/(3a)\simeq2k/(3k_0)$, so $\bar c^{\,2}\simeq4\varepsilon/9\omega$. In this limit $\Gamma_0$ is independent of energy and $F_0\propto v_0$, so the mobility integrand is $\varepsilon^{3/2}e^{-\varepsilon/kT}$, with mean energy $5kT/2$. SERTA is then low by the fraction $10kT/9\omega$. At $kT/\omega=0.02$ this is 2.2%, against 2.1% from the full solution.

The cosine MRTA is high by 14% there. The velocity-ratio version is worse: as $u\to0$ its factor above tends to $1/3$, so its mobility tends to three times the correct one. The computed ratio is 2.96.

When $kT\gg\omega$, the energy step is small compared with the electron energy. Neighbouring rungs have nearly equal $F$ and nearly equal $F/v$, and the squared difference in the bound becomes small. Both MRTAs become accurate. SERTA does not, because $a-1\simeq\omega^2/8\varepsilon^2$ makes $L\simeq\ln(16\varepsilon^2/\omega^2)$ large and $1-\bar c\simeq2/L$ small. In this regime $F\propto\varepsilon$ and the mobility integrand is $\varepsilon^2e^{-\varepsilon/kT}$, with mean energy $3kT$. At $kT/\omega=10$ this energy gives $L\simeq9.6$ and a SERTA ratio near 0.21; the full calculation gives 0.22.

## Numbers in the regime of GaAs

Take rough values for electrons in GaAs: $m=0.067$, $\omega=36$ meV, $\epsilon_\infty=10.9$, $\epsilon_0=12.9$, and $T=300$ K. Then $\kappa=0.0142$, $kT=25.85$ meV and $N=0.331$. The dimensionless coupling $\alpha=\kappa\sqrt{m/2\omega}$ is 0.072, which supports a leading-order treatment. The mobilities limited by optical phonons are:

| Treatment | $\mu$ (cm²/Vs) | Relative to full |
|---|---:|---:|
| SERTA | 5470 | 0.56 |
| MRTA, $1-\cos\theta$ | 10230 | 1.05 |
| MRTA, $1-\mathbf v\cdot\mathbf v'/v^2$ | 14060 | 1.45 |
| Full Boltzmann | 9700 | 1 |

One ladder shows where these differences arise. Mean free displacements are in nm:

| Energy (meV) | SERTA | $1-\cos\theta$ | Velocity ratio | Full |
|---:|---:|---:|---:|---:|
| 17.9 | 127.0 | 209.6 | 402.7 | 184.9 |
| 53.9 | 68.4 | 121.6 | 107.3 | 146.9 |
| 89.9 | 77.8 | 177.8 | 153.4 | 169.2 |

At 17.9 meV the electron can only absorb. With one more digit the energy is 17.86 meV, so $\sinh^2u=17.86/36$, $u=0.6562$, $L=2.625$, $a=1.156$ and $\bar c=0.394$. The Boltzmann equation on this rung reads

$$F=127.0+0.394\times146.9=184.9\ \text{nm}.$$

The cosine MRTA instead sets the later displacement equal to the present one, and gives $127.0/(1-0.394)\simeq210$ nm. The velocity-ratio version assumes that $F$ grows with speed, by $\sqrt{53.86/17.86}=1.737$. It gives $127.0/(1-1.737\times0.394)\simeq402$ nm, and so implies about 700 nm on the next rung, where the full value is 147 nm.

At 53.9 meV the full displacement exceeds both MRTA values. This does not contradict the bound, which concerns the thermal average and not each energy. Both neighbouring rungs have larger $F$ than this one, so setting $F'=F$ underestimates what follows a collision. Scaling $F$ with speed errs in both directions. Applied to the full value on this rung, 146.9 nm, it assigns 190 nm to the rung above, where the full value is 169 nm, but only 85 nm to the rung below, where it is 185 nm. Weighted by collision probability and mean cosine, the scaled displacements contribute 29 and 24 nm from above and below, against 26 and 52 nm in the full solution, so the net effect is again an underestimate.

Iteration from SERTA gives 5467, 7554, 8688 and 9177 cm²/Vs after zero to three passes, and six passes come within 1% of the full result. The first pass adds 2087 cm²/Vs, the contribution of the second flight. A Monte Carlo simulation of random flights, which does not solve the ladder equations, gives $5474\pm10$ for the first flight, $2081\pm8$ for the second and $9662\pm50$ cm²/Vs in total, with one standard error quoted.

The small error of the cosine MRTA at 300 K, where $kT/\omega=0.72$, stays small at the hotter scanned points but not on cooling. At $kT/\omega=0.3$ this approximation is 29% too high while SERTA is 22% too low. Their errors are equal in size at $kT/\omega=0.34$, or 144 K for this phonon energy. At the scanned temperatures below this point SERTA is the closer of the two, and at those above it the cosine MRTA is. This crossing belongs to polar optical scattering alone. In real GaAs acoustic, piezoelectric and impurity scattering gain weight on cooling, so 144 K is not a rule for choosing between the approximations in the material.

## What the model leaves out

The room-temperature mobility of pure GaAs is roughly 8000 cm²/Vs, so the model value of 9700 is of the right size but high. Added one at a time, with the other settings fixed, acoustic deformation-potential scattering lowers the full mobility by 8%, a nonparabolic Kane band with its overlap factor by 5%, and ionized impurities at $10^{15}$ cm⁻³ by 4%. Their plain sum, 17%, would bring the value near 8000 cm²/Vs; without the impurity term, which does not belong to a pure crystal, it is 13.5%, or about 8400 cm²/Vs. The joint effect was not computed, piezoelectric and two-phonon scattering are absent, and the model gives a drift mobility whereas measured values are often Hall mobilities, so the comparison fixes only the size. In the Kane band the SERTA and cosine-MRTA ratios are 0.55 and 1.05, so the comparison hardly changes.

At the same density, static screening changes the mobility by about 0.1%, and the electron density is 0.2% of the effective density of states, so nondegenerate statistics are adequate. The collision broadening is 12% of $kT$; its effect on the mobility lies outside the Boltzmann equation and is not estimated here. The weak-field assumption can fail at modest voltages in a short device. The field that supplies $kT$ over the mean free displacement of 173 nm is 1.5 kV/cm, while 1 V across 1 µm is already 10 kV/cm. There the linear-response mobility no longer describes the current, and this calculation does not say by how much. The numerical output gives the remaining values of the temperature scan.

## Calculated quantities

```
Input: mass 0.067 m_e, LO energy 36.0 meV, T 300 K
Input: dielectric constants 10.9 (high freq.), 12.9 (static)
kT = 25.85 meV; kT/LO energy = 0.7181
Froehlich coupling alpha = 0.0716; phonon occupation = 0.3306
Thermal mean collision rate = 4.594 1/ps
Collision-weighted mean cosine = 0.4450
LO-limited mobility in cm2/Vs, and ratio to full solution:
  SERTA                   5467  0.5634
  MRTA, 1-cos            10234  1.0548
  MRTA, 1-v.v'/v^2       14062  1.4494
  full Boltzmann          9702  1.0000
Monte Carlo, 25 flights: 9662 +- 50 cm2/Vs
  first flight 5474 +- 10 cm2/Vs
  second flight 2081 +- 8 cm2/Vs
Iteration from SERTA: pass, mobility (cm2/Vs), ratio to full
   0      5467  0.5634
   1      7554  0.7786
   2      8688  0.8955
   3      9177  0.9458
   5      9568  0.9862
  10      9698  0.9995
Passes needed to come within 1 percent: 6
Mean free displacement (nm): energy (meV), SERTA, 1-cos, v-ratio, full
    17.9    127.0    209.6    402.7    184.9
    53.9     68.4    121.6    107.3    146.9
    89.9     77.8    177.8    153.4    169.2
Scan: kT/LO energy, mobility over full: SERTA, 1-cos, v-ratio
   0.02  0.9788  1.1391  2.9556
   0.10  0.9101  1.2893  2.8130
   0.30  0.7782  1.2900  2.4342
   1.00  0.4890  1.0367  1.2007
   3.00  0.3136  1.0244  1.0115
  10.00  0.2226  1.0052  1.0014
SERTA and 1-cos errors equal at kT/LO energy = 0.3438
  for this LO energy: T = 144 K
Backward-favouring coupling (q^2): SERTA/full = 1.1626
Neglected effects at density 1e+15 cm^-3, change of full mobility:
  Kane band, gap 1.42 eV, with overlap: -5.19 %
  in the Kane band SERTA/full 0.5494, 1-cos/full 1.0532
  static screening of LO coupling: +0.121 %
  acoustic, 8.0 eV and 140 GPa: -8.30 %
  ionized impurities, same density: -3.54 %
Degeneracy: density/effective state density = 0.00230
L valleys 0.29 eV up, state mass 0.56 m_e: population ratio 3.25e-04
Polaron mass increase alpha/6 = 1.19 %
Collision broadening: hbar*mean rate/kT = 0.1170
Mean free displacement 173.1 nm; field kT/(e*path) = 1.49 kV/cm
```
